# Kane-Model Density of States by Inverting k²(E): Windows, Cutoff and Bins: a numerical check

```python
"""Density of states (DOS) of the P-only Kane model without diagonalization.

Result under test, energy zero at the valence-band top:
    k^2(E) = E (E - gap) (E + split) / [P^2 (E + 2 split/3)]
    g(E)   = sqrt(k^2) |d(k^2)/dE| / (2 pi^2)    where k^2 > 0
gap   : band gap (eV)            split : spin-orbit splitting (eV)
P     : s-p coupling (eV nm)     E_P = P^2 / (hbar^2 / 2 m0) (eV)
g     : states of one doubly degenerate band per volume and energy
Windows: conduction E >= gap; light hole -2 split/3 < E <= 0;
split-off E <= -split. The flat heavy-hole band at E = 0 is excluded.
The independent road is an 8x8 Hamiltonian in S, X, Y, Z orbitals with spin,
diagonalized on radial grids, with its states counted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# Rough room-temperature parameters of an InAs-like semiconductor
gap, split, E_P = 0.35, 0.39, 21.5
k_max = 0.5                      # nm^-1
temperature = 300.0              # K
gap_cold = 0.42                  # eV, rough low-temperature gap
half_h2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
P = np.sqrt(E_P * half_h2m)
kT = const.k * temperature / const.e
to_cm3 = 1e21                    # nm^-3 -> cm^-3

# Remote-band terms in units hbar^2/2m0: (conduction, gamma1, gamma2, gamma3)
NO_REMOTE = (0.0, 0.0, 0.0, 0.0)
FREE_ONLY = (1.0, -1.0, 0.0, 0.0)      # just the free-electron kinetic term
ROUGH_REMOTE = (-5.0, 3.0, 0.0, 0.7)   # rough, free-electron term included


def k_squared(E, gap=gap):
    return E * (E - gap) * (E + split) / (P**2 * (E + 2 * split / 3))


def k_squared_slope(E, gap=gap):
    top = E * (E - gap) * (E + split)
    top_slope = (E - gap) * (E + split) + E * (E + split) + E * (E - gap)
    bottom = E + 2 * split / 3
    return (top_slope / bottom - top / bottom**2) / P**2


def dos(E, gap=gap):
    k2 = k_squared(E, gap)
    return np.sqrt(np.maximum(k2, 0)) * abs(k_squared_slope(E, gap)) / (2 * np.pi**2)


# ---- Hamiltonian from its definition -------------------------------------
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
H_zero = np.kron(np.eye(2), np.diag([gap, -split / 3, -split / 3, -split / 3])).astype(complex)
H_linear = []
for j in range(3):
    L = np.zeros((4, 4), complex)
    a, b = (j + 1) % 3, (j + 2) % 3
    L[1 + a, 1 + b], L[1 + b, 1 + a] = -1j, 1j
    H_zero += split / 3 * np.kron(pauli[j], L)
    coupling = np.zeros((4, 4), complex)
    coupling[0, 1 + j], coupling[1 + j, 0] = 1j * P, -1j * P
    H_linear.append(np.kron(np.eye(2), coupling))


def direction_parts(n, remote=NO_REMOTE):
    """Linear and quadratic coefficients of H along the unit vector n."""
    linear = sum(n[j] * H_linear[j] for j in range(3))
    A, g1, g2, g3 = remote
    quadratic = np.zeros((4, 4))
    quadratic[0, 0] = A
    for i in range(3):
        for j in range(3):
            if i == j:
                quadratic[1 + i, 1 + i] = (-(g1 + 4 * g2) * n[i]**2
                                           - (g1 - 2 * g2) * (1 - n[i]**2))
            else:
                quadratic[1 + i, 1 + j] = -6 * g3 * n[i] * n[j]
    return linear, half_h2m * np.kron(np.eye(2), quadratic)


def levels(k, n, remote=NO_REMOTE):
    linear, quadratic = direction_parts(n, remote)
    k = np.atleast_1d(k)[:, None, None]
    return np.linalg.eigvalsh(H_zero + k * linear + k**2 * quadratic)


# Ascending order of the doublets: split-off, light hole, heavy hole, conduction
first_level = {"CB": 6, "LH": 2, "SO": 0}
band_edge = {"CB": gap, "LH": 0.0, "SO": -split}

# ---- Secular polynomial, isotropy, twofold degeneracy --------------------
rng = np.random.default_rng(4)
for _ in range(20):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    k, E = rng.uniform(0.05, 1.5), rng.uniform(-1.5, 1.5)
    linear, _unused = direction_parts(n)
    determinant = np.linalg.det(E * np.eye(8) - H_zero - k * linear).real
    cubic = E * (E - gap) * (E + split) - P**2 * k**2 * (E + 2 * split / 3)
    assert abs(determinant - (E * cubic)**2) < 1e-10 * (1 + abs(determinant))
    e = levels(k, n)[0]
    assert np.allclose(e[::2], e[1::2], atol=1e-12)
    assert np.allclose(e, levels(k, np.array([0, 0, 1.0]))[0], atol=1e-12)
    for name, i in first_level.items():
        assert abs(k_squared(e[i]) / k**2 - 1) < 1e-8

# ---- Radial sampling, forbidden regions, monotonic bands -----------------
sample_direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)


def radial_sample(count):
    dk = k_max / count
    k = (np.arange(count) + 0.5) * dk
    return k, dk, levels(k, sample_direction)


k_fine, dk_fine, e_fine = radial_sample(40000)
e_wide = levels(np.linspace(0.01, 20, 2000), sample_direction)
for e in (e_fine, e_wide):
    assert not np.any((e > 1e-10) & (e < gap - 1e-10))
    assert not np.any((e > -split + 1e-10) & (e < -2 * split / 3 - 1e-10))
assert np.max(abs(e_fine[:, 4:6])) < 1e-12          # flat heavy holes
assert np.all(np.diff(e_fine[:, 6]) > 0)
assert np.all(np.diff(e_fine[:, 2]) < 0) and np.all(np.diff(e_fine[:, 0]) < 0)

# ---- Window selection on an energy grid ----------------------------------
e_step = 1e-4
scan = -0.8 + (np.arange(17000) + 0.5) * e_step
k2_scan = k_squared(scan)
allowed = (k2_scan >= 0) & (k2_scan <= k_max**2)
changes = np.flatnonzero(np.diff(allowed.astype(int)))
assert len(changes) == 6
found = (scan[changes] + scan[changes + 1]) / 2
windows = {"SO": found[0:2], "LH": found[2:4], "CB": found[4:6]}
e_cut = levels(k_max, sample_direction)[0]
cut_energy = {name: e_cut[i] for name, i in first_level.items()}
for name in windows:
    expected = sorted([band_edge[name], cut_energy[name]])
    assert np.allclose(windows[name], expected, atol=1.01 * e_step)

# ---- Edge masses against the curvature of the diagonalized bands ---------
mass = {"CB": 3 / (E_P * (2 / gap + 1 / (gap + split))),
        "LH": 3 * gap / (2 * E_P),
        "SO": 3 * (gap + split) / E_P}
k_small = 1e-3
e_small = levels(k_small, sample_direction)[0]
for name, i in first_level.items():
    curvature_mass = half_h2m * k_small**2 / abs(e_small[i] - band_edge[name])
    assert abs(curvature_mass / mass[name] - 1) < 1e-4


def parabolic_dos(name, E):
    depth = abs(E - band_edge[name])
    return (mass[name] / half_h2m)**1.5 * np.sqrt(depth) / (2 * np.pi**2)


for name, sign in (("CB", 1), ("LH", -1), ("SO", -1)):
    E = band_edge[name] + sign * 1e-6
    assert abs(dos(E) / parabolic_dos(name, E) - 1) < 1e-4

# ---- Histograms against the integrated formula ---------------------------
def histogram(name, edges, sample):
    k, dk, e = sample
    i = first_level[name]
    weight = np.repeat(k**2 * dk / (2 * np.pi**2), 2)
    return np.histogram(e[:, i:i + 2].ravel(), bins=edges, weights=weight)[0]


bins, integrals = {}, {}
for name in first_level:
    edges = np.linspace(*sorted([band_edge[name], cut_energy[name]]), 21)
    bins[name] = edges
    integrals[name] = np.array([quad(dos, lo, hi, epsabs=1e-13, epsrel=1e-9)[0]
                                for lo, hi in zip(edges[:-1], edges[1:])])
    assert abs(integrals[name].sum() / (k_max**3 / (3 * np.pi**2)) - 1) < 1e-6

worst = {}
for count in (400, 4000, 40000):
    sample = (k_fine, dk_fine, e_fine) if count == 40000 else radial_sample(count)
    worst[count] = 0.0
    for name in first_level:
        error = abs(histogram(name, bins[name], sample) - integrals[name])
        k_edge = np.sqrt(np.maximum(k_squared(bins[name]), 0))
        k_outer = np.maximum(k_edge[:-1], k_edge[1:])
        # half a radial cell misplaced at each edge of the bin
        assert np.all(error <= sample[1] * (k_outer + sample[1])**2 / np.pi**2)
        worst[count] = max(worst[count], np.max(error / integrals[name]))
assert worst[40000] < 2e-3

# ---- State counting over directions, also valid with remote bands --------
nodes, node_weights = np.polynomial.legendre.leggauss(6)
octant = []
for x, wx in zip(nodes, node_weights):
    for y, wy in zip(nodes, node_weights):
        c, phi = (x + 1) / 2, (y + 1) * np.pi / 4
        s = np.sqrt(1 - c * c)
        octant.append((np.array([s * np.cos(phi), s * np.sin(phi), c]),
                       8 * wx / 2 * wy * np.pi / 4))


def counted_dos(level, E, k_high, remote, step=1e-4):
    """Energy derivative of the number of states inside the surface E(k) = E."""
    difference = 0.0
    for n, weight in octant:
        linear, quadratic = direction_parts(n, remote)

        def offset(k, target):
            H = H_zero + k * linear + k * k * quadratic
            return np.linalg.eigvalsh(H)[level] - target

        k_up = brentq(offset, 0, k_high, args=(E + step,), xtol=1e-12)
        k_down = brentq(offset, 0, k_high, args=(E - step,), xtol=1e-12)
        difference += weight * (k_up**3 - k_down**3) / 3
    return abs(difference) * 2 / (2 * np.pi)**3 / (2 * step)


# Light-hole divergence at the bottom of its window
C_inf = 2 * split**2 / 9 * (gap + 2 * split / 3) / P**2
near = 1e-4
law = C_inf**1.5 * near**-2.5 / (2 * np.pi**2)
counted = counted_dos(2, -2 * split / 3 + near, 60, NO_REMOTE, step=1e-6)
assert abs(counted / law - 1) < 1e-2
assert abs(dos(-2 * split / 3 + near) / counted - 1) < 2e-3

# Heavy-hole masses of the remote-band Hamiltonian along [100] and [111]
hh_mass = []
for n, expected in ((np.array([1.0, 0, 0]), ROUGH_REMOTE[1] - 2 * ROUGH_REMOTE[2]),
                    (np.ones(3) / np.sqrt(3), ROUGH_REMOTE[1] - 2 * ROUGH_REMOTE[3])):
    inverse_mass = -levels(0.2, n, ROUGH_REMOTE)[0][4] / (half_h2m * 0.2**2)
    assert abs(inverse_mass - expected) < 1e-8
    hh_mass.append(1 / inverse_mass)

# ---- Worked table and size of the neglected terms ------------------------
table, neglected = [], []
for name, energies in (("CB", (0.40, 0.45, 0.55)), ("LH", (-0.05, -0.10, -0.15)),
                       ("SO", (-0.40, -0.44, -0.48))):
    for E in energies:
        edges = np.array([E - 0.005, E + 0.005])
        average = quad(dos, *edges, epsabs=1e-13)[0] / 0.01
        sampled = histogram(name, edges, (k_fine, dk_fine, e_fine))[0] / 0.01
        assert abs(sampled / average - 1) < 3e-3
        i = first_level[name]
        assert abs(counted_dos(i, E, 1.0, NO_REMOTE) / dos(E) - 1) < 1e-3
        table.append((name, E, np.sqrt(k_squared(E)), dos(E), average, sampled,
                      parabolic_dos(name, E)))
        free = counted_dos(i, E, 1.0, FREE_ONLY)
        full = counted_dos(i, E, 1.0, ROUGH_REMOTE)
        neglected.append((name, E, 100 * (free / dos(E) - 1), 100 * (full / dos(E) - 1)))
hh_dos = counted_dos(4, -0.10, 3.0, ROUGH_REMOTE)

# ---- Electron density with the Fermi level at the conduction edge --------
def occupied(g, top):
    # E = gap + t^2 removes the square-root onset from the integrand
    return quad(lambda t: 2 * t * g(gap + t * t) * expit(-t * t / kT),
                0, np.sqrt(top - gap), epsabs=1e-14)[0]


n_kane = occupied(dos, cut_energy["CB"])
n_parabolic = occupied(lambda E: parabolic_dos("CB", E), cut_energy["CB"])
n_k_space = np.sum(k_fine**2 * expit(-(e_fine[:, 6] - gap) / kT)) * dk_fine / np.pi**2
assert abs(n_kane / n_k_space - 1) < 1e-5
tail = occupied(dos, gap + 1.0) / n_kane - 1
assert 0 < tail < 1e-3

# ---- Output --------------------------------------------------------------
print(f"gap {gap:.2f} eV, split {split:.2f} eV, E_P {E_P:.1f} eV (rough)")
print(f"hbar^2/2m0 = {half_h2m:.6f} eV nm^2, P = {P:.4f} eV nm")
print(f"cutoff k_max = {k_max:.2f} nm^-1")
print(f"light-hole limit -2*split/3 = {-2 * split / 3:.4f} eV")
for name in ("CB", "LH", "SO"):
    print(f"{name} edge mass = {mass[name]:.5f} m0")
for name in ("CB", "LH", "SO"):
    lo, hi = windows[name]
    print(f"{name} scanned window {lo:.4f} to {hi:.4f} eV")
    print(f"{name} energy at cutoff (diagonalized) {cut_energy[name]:.5f} eV")
print(f"states per band up to cutoff = {k_max**3 / (3 * np.pi**2) * to_cm3:.4e} cm^-3")
print("DOS in 1e18 eV^-1 cm^-3; mean and histogram over 10 meV")
print("band E(eV) k(nm^-1) g(E) mean histogram parabolic")
for name, E, k, *values in table:
    print(f"{name} {E:6.2f} {k:.5f} " + " ".join(f"{v * to_cm3 / 1e18:.3f}" for v in values))
k2, slope = k_squared(0.45), k_squared_slope(0.45)
print(f"at 0.45 eV: k^2 = {k2:.6f} nm^-2, d(k^2)/dE = {slope:.5f} nm^-2/eV")
for count, error in worst.items():
    print(f"{count} radial points: worst bin error {100 * error:.4f} %")
print(f"C_inf = {C_inf:.5f} eV nm^-2")
print(f"counted DOS / divergence law at 0.1 meV = {counted / law:.5f}")
print(f"T = {temperature:.0f} K, kT = {1000 * kT:.2f} meV, Fermi level at CB edge")
print(f"electron density, Kane = {n_kane * to_cm3:.4e} cm^-3")
print(f"electron density, parabolic = {n_parabolic * to_cm3:.4e} cm^-3")
print(f"Kane / parabolic density = {n_kane / n_parabolic:.4f}")
print(f"density fraction beyond cutoff = {tail:.1e}")
print("remote terms (A, g1, g2, g3), rough: " + ", ".join(f"{v:.1f}" for v in ROUGH_REMOTE))
print("DOS change in %: free-electron term only, all remote terms")
for name, E, free, full in neglected:
    print(f"{name} {E:6.2f} eV: {free:+.1f} {full:+.1f}")
print(f"heavy-hole mass [100] {hh_mass[0]:.3f} m0, [111] {hh_mass[1]:.3f} m0")
print(f"heavy-hole DOS at -0.10 eV = {hh_dos * to_cm3:.3e} eV^-1 cm^-3")
print(f"heavy-hole / Kane light-hole DOS there = {hh_dos / dos(-0.10):.1f}")
cold = dos(gap_cold + 0.10, gap_cold) / dos(gap + 0.10) - 1
print(f"gap {gap_cold:.2f} eV: CB DOS 0.10 eV above edge changes {100 * cold:+.1f} %")
print("done: every assertion held")
```

Running it gives:

```
gap 0.35 eV, split 0.39 eV, E_P 21.5 eV (rough)
hbar^2/2m0 = 0.038100 eV nm^2, P = 0.9051 eV nm
cutoff k_max = 0.50 nm^-1
light-hole limit -2*split/3 = -0.2600 eV
CB edge mass = 0.01975 m0
LH edge mass = 0.02442 m0
SO edge mass = 0.10326 m0
CB scanned window 0.3500 to 0.6326 eV
CB energy at cutoff (diagonalized) 0.63258 eV
LH scanned window -0.1662 to 0.0000 eV
LH energy at cutoff (diagonalized) -0.16623 eV
SO scanned window -0.5063 to -0.3900 eV
SO energy at cutoff (diagonalized) -0.50635 eV
states per band up to cutoff = 4.2217e+18 cm^-3
DOS in 1e18 eV^-1 cm^-3; mean and histogram over 10 meV
band E(eV) k(nm^-1) g(E) mean histogram parabolic
CB   0.40 0.17095 5.632 5.632 5.632 4.227
CB   0.45 0.25494 10.077 10.078 10.074 5.978
CB   0.55 0.39476 20.717 20.719 20.724 8.455
LH  -0.05 0.19882 9.684 9.693 9.693 5.812
LH  -0.10 0.31555 23.914 23.946 23.945 8.220
LH  -0.15 0.44695 61.475 61.638 61.637 10.067
SO  -0.40 0.16174 20.725 20.445 20.446 22.603
SO  -0.44 0.34333 36.869 36.854 36.859 50.541
SO  -0.48 0.44606 44.304 44.302 44.302 67.808
at 0.45 eV: k^2 = 0.064994 nm^-2, d(k^2)/dE = 0.78020 nm^-2/eV
400 radial points: worst bin error 5.4761 %
4000 radial points: worst bin error 0.5571 %
40000 radial points: worst bin error 0.0551 %
C_inf = 0.02517 eV nm^-2
counted DOS / divergence law at 0.1 meV = 1.00026
T = 300 K, kT = 25.85 meV, Fermi level at CB edge
electron density, Kane = 6.9014e+16 cm^-3
electron density, parabolic = 5.3281e+16 cm^-3
Kane / parabolic density = 1.2953
density fraction beyond cutoff = 2.4e-04
remote terms (A, g1, g2, g3), rough: -5.0, 3.0, 0.0, 0.7
DOS change in %: free-electron term only, all remote terms
CB   0.40 eV: -4.0 +25.2
CB   0.45 eV: -5.0 +33.9
CB   0.55 eV: -6.9 +53.9
LH  -0.05 eV: +7.2 -20.0
LH  -0.10 eV: +14.0 -29.4
LH  -0.15 eV: +37.4 -44.2
SO  -0.40 eV: +15.5 -32.1
SO  -0.44 eV: +11.8 -30.5
SO  -0.48 eV: +11.3 -31.4
heavy-hole mass [100] 0.333 m0, [111] 0.625 m0
heavy-hole DOS at -0.10 eV = 7.868e+20 eV^-1 cm^-3
heavy-hole / Kane light-hole DOS there = 32.9
gap 0.42 eV: CB DOS 0.10 eV above edge changes +19.0 %
done: every assertion held
```
